# Lifetime of an Interconnect Dielectric under a Periodically Varying Field: a program that tests the result

```python
# Result under test: a dielectric line whose field is Em + d*cos(theta) has
#     eta = eta_flat * I0(beta*gamma*d)**(-1/beta)
# eta: characteristic life (63.2 % failed); eta_flat: same line at uniform Em
# beta: Weibull shape; gamma: E-model field acceleration (cm/MV)
# Local life of a reference piece: t_ref*exp(-gamma*(E - E_ref)).
# Wavy spacing: s = s0 - a*cos(theta), eps = a/s0. Fields are in MV/cm.
import numpy as np
from scipy.optimize import brentq
from scipy.special import i0, i1
from scipy.constants import hour, year, zero_Celsius

s0, a, wavelength = 20.0, 1.5, 400.0          # nm
length, length_ref = 1.0, 0.1                 # mm
gamma, beta = 4.0, 1.5
V_stress, V_use = 8.0, 1.0                    # V
t_ref = 10.0                                  # h
MVCM_PER_V_NM = 10.0                          # 1 V/nm = 10 MV/cm
E_stress = MVCM_PER_V_NM * V_stress / s0
E_use = MVCM_PER_V_NM * V_use / s0
E_ref = E_stress
eps = a / s0
theta = (np.arange(2048) + 0.5) * 2 * np.pi / 2048
cosine = np.cos(theta)


def line_life(field, b=beta, g=gamma, span=length):
    """Solve survival(t) = 1/e for independent pieces with the given fields."""
    local = t_ref * np.exp(-g * (np.asarray(field, float) - E_ref))
    ratio = span / length_ref

    def excess_survival(log_t):
        hazard = ratio * np.mean((np.exp(log_t) / local) ** b)
        return np.exp(-hazard) - np.exp(-1.0)

    shift = -np.log(ratio) / b
    return np.exp(brentq(excess_survival, np.log(local.min()) + shift - 1,
                         np.log(local.max()) + shift + 1, xtol=1e-13))


def flat(E, **kw):
    return line_life(np.full(1, E), **kw)


# Bessel law and its bounds, for small and large amplitudes
for b in (0.8, 1.5, 3.0):
    for g in (2.0, 4.0):
        for d in (0.05, 0.3, 1.0):
            found = line_life(E_stress + d * cosine, b, g) / flat(E_stress, b=b, g=g)
            assert abs(found / i0(b * g * d) ** (-1 / b) - 1) < 1e-9
            assert np.exp(-g * d) < found < 1

# Limits of small and large amplitude
d_small, d_large = 0.005, 10.0
log_small = np.log(line_life(E_stress + d_small * cosine) / flat(E_stress))
assert abs(log_small / (-beta * gamma**2 * d_small**2 / 4) - 1) < 1e-3
found = line_life(E_stress + d_large * cosine) / flat(E_stress)
z_large = beta * gamma * d_large
asymptote = np.exp(-gamma * d_large) * (2 * np.pi * z_large) ** (1 / (2 * beta))
assert abs(found / asymptote - 1) < 0.01

# Weakest link by random sampling: the first of many segment failures
rng = np.random.default_rng(7)
n_seg, n_lines, t_seg = 64, 60000, 50.0
d = eps * E_stress
z = beta * gamma * d
seg_cos = np.cos(2 * np.pi * 2 * (np.arange(n_seg) + 0.5) / n_seg)
seg_life = t_seg * np.exp(-gamma * d * seg_cos)
first = (rng.weibull(beta, (n_lines, n_seg)) * seg_life).min(axis=1)
sample_eta = np.quantile(first, 1 - np.exp(-1))
law_eta = t_seg * n_seg ** (-1 / beta) * i0(z) ** (-1 / beta)
sample_shape = np.pi / (np.sqrt(6) * np.std(np.log(first)))
# sampling errors are about 0.4 percent for both quantities
assert abs(sample_eta / law_eta - 1) < 0.02
assert abs(sample_shape / beta - 1) < 0.02

# Incomplete last wavelength: bound on the relative change of hazard
crest = np.mean(np.maximum(np.exp(z * cosine) - i0(z), 0)) / i0(z)
unit = (np.arange(4000) + 0.5) / 4000
worst = 0.0
for start in np.arange(48) / 48:
    for part in np.arange(48) / 48:
        periods = 3 + part
        average = np.mean(np.exp(z * np.cos(2 * np.pi * (start + periods * unit))))
        worst = max(worst, abs(average / i0(z) - 1) * periods)
assert 0.97 * crest < worst < 1.001 * crest
n_periods = length * 1e6 / wavelength
partial_change = (1 + crest / n_periods) ** (-1 / beta) - 1

# Wavy spacing: mean field, second-order loss and combined formula
gap_field = E_stress / (1 - eps * cosine)
mean_field = np.mean(gap_field)
assert abs(mean_field * np.sqrt(1 - eps**2) / E_stress - 1) < 1e-12
tiny = 1e-3
for E in (E_use, E_stress):
    gE = beta * gamma * E
    loss = -beta * np.log(line_life(E / (1 - tiny * cosine)) / flat(E)) / tiny**2
    assert abs(loss / (gE**2 / 4 + gE / 2) - 1) < 1e-3
factor = line_life(E_stress + d * cosine) / flat(E_stress)
factor_gap = line_life(gap_field) / flat(E_stress)
factor_combined = np.exp(-gamma * E_stress * eps**2 / 2) * i0(z) ** (-1 / beta)
# the combined formula omits terms of fourth order in eps
assert abs(factor_combined / factor_gap - 1) < 0.03
factor_use = line_life(E_use * (1 + eps * cosine)) / flat(E_use)
factor_gap_use = line_life(E_use / (1 - eps * cosine)) / flat(E_use)

# Apparent acceleration from finite differences of the computed life
step = 1e-4
up = line_life((E_stress + step) * (1 + eps * cosine))
down = line_life((E_stress - step) * (1 + eps * cosine))
gamma_app = -np.log(up / down) / (2 * step)
assert abs(gamma_app / (gamma * (1 + eps * i1(z) / i0(z))) - 1) < 1e-6
life_stress = line_life(E_stress + d * cosine)
life_use = line_life(E_use * (1 + eps * cosine))
life_tangent = life_stress * np.exp(gamma_app * (E_stress - E_use))
assert life_tangent > life_use


def wavy_surface_field(amplitude, wave):
    """Field at the wavy electrode over V/s0, from harmonic functions."""
    k = 2 * np.pi / wave
    n = np.arange(1, 13)
    y = (s0 - amplitude * cosine)[:, None]
    scale = np.sinh(n * k * s0)
    cos_n, sin_n = np.cos(np.outer(theta, n)), np.sin(np.outer(theta, n))
    basis = np.hstack([y / s0, np.sinh(n * k * y) / scale * cos_n])
    coef = np.linalg.lstsq(basis, np.ones(len(theta)), rcond=None)[0]
    assert np.max(np.abs(basis @ coef - 1)) < 1e-9
    Ey = coef[0] / s0 + (n * k * np.cosh(n * k * y) / scale * cos_n) @ coef[1:]
    Ex = -(n * k * np.sinh(n * k * y) / scale * sin_n) @ coef[1:]
    return s0 * np.hypot(Ex, Ey)


crowding = {}
for wave in (wavelength, 50.0):
    small_a = 0.01
    surface = wavy_surface_field(small_a, wave)
    crowding[wave] = 2 * np.mean(surface * cosine) / (small_a / s0)
    ks = 2 * np.pi * s0 / wave
    assert abs(crowding[wave] / (ks / np.tanh(ks)) - 1) < 1e-3
factor_surface = line_life(E_stress * wavy_surface_field(a, wavelength)) / flat(E_stress)

# Other neglected effects
overlay = 1.0                                  # nm
factor_overlay = flat(MVCM_PER_V_NM * V_stress / (s0 - overlay)) / flat(E_stress)
T_stress, T_use = 125 + zero_Celsius, 105 + zero_Celsius
gamma_cool = gamma * T_stress / T_use
factor_cool = (line_life(E_stress + d * cosine, g=gamma_cool)
               / flat(E_stress, g=gamma_cool))


def root_field(E):
    """E-model field giving the same life as a root-E law matched at stress."""
    return 2 * np.sqrt(E_stress * E) - E_stress


assert abs((root_field(E_stress + step) - root_field(E_stress - step))
           / (2 * step) - 1) < 1e-6
factor_root = line_life(root_field(E_stress + d * cosine)) / flat(E_stress)
gain_E = flat(E_use) / flat(E_stress)
gain_root = flat(root_field(E_use)) / flat(E_stress)
to_years = hour / year

print(f"spacing s0 = {s0:.1f} nm; wave amplitude a = {a:.1f} nm")
print(f"wavelength = {wavelength:.0f} nm; eps = a/s0 = {eps:.4f}")
print(f"line length = {length:.1f} mm; reference length = {length_ref:.1f} mm")
print(f"gamma = {gamma:.2f} cm/MV; beta = {beta:.2f}")
print(f"stress: {V_stress:.1f} V, E0 = {E_stress:.3f} MV/cm")
print(f"use: {V_use:.1f} V, E0 = {E_use:.3f} MV/cm")
print(f"reference piece life at stress = {t_ref:.2f} h")
print(f"field amplitude d at stress = {d:.4f} MV/cm")
print(f"z at stress = {z:.4f}; I0(z) = {i0(z):.5f}; I1(z) = {i1(z):.5f}")
print(f"length factor = {(length / length_ref) ** (-1 / beta):.4f}")
print(f"flat line life at stress = {flat(E_stress):.4f} h")
print(f"life reduction factor at stress = {factor:.4f}")
print(f"small-z estimate of this factor = {np.exp(-beta * (gamma * d)**2 / 4):.4f}")
print(f"worst-spot lower bound = {np.exp(-gamma * d):.4f}")
print(f"wavy-field line life at stress = {life_stress:.4f} h")
print(f"sampling: eta/law = {sample_eta / law_eta:.4f}, shape = {sample_shape:.3f}")
print(f"z at use = {beta * gamma * eps * E_use:.4f}")
print(f"life reduction factor at use = {factor_use:.5f}")
print(f"flat line life at use = {flat(E_use) * to_years:.1f} years")
print(f"wavy-field line life at use = {life_use:.4e} h")
print(f"wavy-field line life at use = {life_use * to_years:.1f} years")
print(f"apparent gamma at stress = {gamma_app:.4f} cm/MV")
print(f"tangent-extrapolated use life = {life_tangent * to_years:.1f} years")
print(f"tangent overestimate = {life_tangent / life_use:.4f} times")
print(f"true mean field of wavy spacing = {mean_field:.4f} MV/cm")
print(f"g = beta*gamma*E0: stress {beta*gamma*E_stress:.2f}, use {beta*gamma*E_use:.2f}")
print(f"2/g: stress {2/(beta*gamma*E_stress):.4f}, use {2/(beta*gamma*E_use):.4f}")
print(f"factor, full wavy spacing, stress = {factor_gap:.4f}")
print(f"factor, combined formula, stress = {factor_combined:.4f}")
print(f"factor, full wavy spacing, use = {factor_gap_use:.5f}")
print(f"amplitude crowding at {wavelength:.0f} nm wave = {crowding[wavelength]:.4f}")
print(f"amplitude crowding at 50 nm wave = {crowding[50.0]:.4f}")
print(f"factor with wavy-electrode surface field = {factor_surface:.4f}")
print(f"wavelengths in line = {n_periods:.0f}; X = {crest:.4f}")
print(f"life change, partial wavelength = {100 * partial_change:.5f} percent")
print(f"life factor of {overlay:.1f} nm overlay shift = {factor_overlay:.4f}")
print(f"gamma at {T_use:.2f} K if scaled from {T_stress:.2f} K = {gamma_cool:.4f} cm/MV")
print(f"reduction factor with that gamma = {factor_cool:.4f}")
print(f"reduction factor at stress, root-E law = {factor_root:.4f}")
print(f"flat life gain stress to use, E-model = {gain_E:.4e}")
print(f"flat life gain stress to use, root-E law = {gain_root:.4e}")
print(f"root-E gain over E-model gain = {gain_root / gain_E:.1f}")
print("all assertions hold")
```

Output:

```
spacing s0 = 20.0 nm; wave amplitude a = 1.5 nm
wavelength = 400 nm; eps = a/s0 = 0.0750
line length = 1.0 mm; reference length = 0.1 mm
gamma = 4.00 cm/MV; beta = 1.50
stress: 8.0 V, E0 = 4.000 MV/cm
use: 1.0 V, E0 = 0.500 MV/cm
reference piece life at stress = 10.00 h
field amplitude d at stress = 0.3000 MV/cm
z at stress = 1.8000; I0(z) = 1.98956; I1(z) = 1.31717
length factor = 0.2154
flat line life at stress = 2.1544 h
life reduction factor at stress = 0.6322
small-z estimate of this factor = 0.5827
worst-spot lower bound = 0.3012
wavy-field line life at stress = 1.3620 h
sampling: eta/law = 1.0050, shape = 1.503
z at use = 0.2250
life reduction factor at use = 0.99162
flat line life at use = 295.8 years
wavy-field line life at use = 2.5692e+06 h
wavy-field line life at use = 293.3 years
apparent gamma at stress = 4.1986 cm/MV
tangent-extrapolated use life = 374.7 years
tangent overestimate = 1.2775 times
true mean field of wavy spacing = 4.0113 MV/cm
g = beta*gamma*E0: stress 24.00, use 3.00
2/g: stress 0.0833, use 0.6667
factor, full wavy spacing, stress = 0.5945
factor, combined formula, stress = 0.6043
factor, full wavy spacing, use = 0.98592
amplitude crowding at 400 nm wave = 1.0327
amplitude crowding at 50 nm wave = 2.5465
factor with wavy-electrode surface field = 0.5791
wavelengths in line = 2500; X = 0.4402
life change, partial wavelength = -0.01174 percent
life factor of 1.0 nm overlay shift = 0.4308
gamma at 378.15 K if scaled from 398.15 K = 4.2116 cm/MV
reduction factor with that gamma = 0.6058
reduction factor at stress, root-E law = 0.6409
flat life gain stress to use, E-model = 1.2026e+06
flat life gain stress to use, root-E law = 9.6370e+08
root-E gain over E-model gain = 801.3
all assertions hold
```
